## Conventions

I collect the coverages in a column $c(t)$ with $n$ components obeying

$$\frac{dc}{dt}=f(c,t,k),$$

where $k$ is one scalar parameter. I take $f$ to be continuous in $t$ and continuously differentiable in $c$ and $k$, and I suppose that the reference solution exists on the whole interval $[0,t]$. The theorem on differentiable dependence then lets me differentiate $c(t)$ with respect to its starting values and to $k$. The Jacobian is

$$J_{ij}(t)=\left.\frac{\partial f_i}{\partial c_j}\right|_{t,k},$$

evaluated on the reference solution. A partial derivative $\partial f/\partial k$ is taken at fixed $c$ and $t$. A total derivative $dc/dk$ includes the change of the trajectory. Times are ordered $0\le s\le u\le t$.

## Problem 1: how a disturbance travels

At time $s$ I change the coverage $c_j(s)$ slightly, leaving the other coverages and $k$ alone. Which equation governs $G_{ij}(t,s)=\partial c_i(t)/\partial c_j(s)$?

**Solution.** I write the rate equation as an integral from $s$:

$$c_i(t)=c_i(s)+\int_s^t f_i(c(\tau),\tau,k)\,d\tau .$$

Differentiating with respect to $c_j(s)$ and using the chain rule under the integral gives

$$G_{ij}(t,s)=\delta_{ij}+\int_s^t\sum_m J_{im}(\tau)\,G_{mj}(\tau,s)\,d\tau .$$

At $t=s$ the integral vanishes. Differentiating with respect to $t$ removes it. Hence

$$\frac{\partial G(t,s)}{\partial t}=J(t)\,G(t,s),\qquad G(s,s)=I .$$

The first index of $G$ names the coverage that responds, and the second names the coverage that was disturbed. The equation is linear in $G$ even when $f$ is nonlinear in $c$, because $J$ is a known function of time once the reference solution is known.

I try this on one coverage with second-order loss, $\dot x=-2k_2(t)x^2$. Separation of variables gives

$$x(t)=\frac{x(s)}{1+2x(s)\Lambda},\qquad \Lambda=\int_s^t k_2\,d\tau .$$

Direct differentiation then gives

$$\frac{\partial x(t)}{\partial x(s)}=\frac{1}{(1+2x(s)\Lambda)^2}=\left(\frac{x(t)}{x(s)}\right)^2 .$$

The differential equation for $G$ agrees. Here $J=-4k_2x$, which is twice $\dot x/x$, so $G$ decays in proportion to $x^2$, starting from 1.

## Problem 2: joining two time intervals

I know $G$ from $s$ to $u$ and from $u$ to $t$. What is $G$ from $s$ to $t$?

**Solution.** I fix $s$ and $u$ and compare two matrix functions of $t$:

$$Y_1(t)=G(t,s),\qquad Y_2(t)=G(t,u)\,G(u,s).$$

Both satisfy $\dot Y=J(t)Y$, since the right-hand factor in $Y_2$ does not depend on $t$. At $t=u$ both equal $G(u,s)$. A linear differential equation with continuous coefficients has one solution for a given starting value, so

$$G(t,s)=G(t,u)\,G(u,s).$$

The later interval stands on the left. In components this is the chain rule,

$$\frac{\partial c_i(t)}{\partial c_j(s)}=\sum_m\frac{\partial c_i(t)}{\partial c_m(u)}\frac{\partial c_m(u)}{\partial c_j(s)},$$

which sums over all coverages through which the disturbance can pass at the intermediate time.

## Problem 3: the determinant

A small cell of starting coverages is carried along by the kinetics. By what factor does its volume change?

**Solution.** To first order the factor is $\det G(t,s)$, the determinant of the map from starting disturbances to final ones. For a short step $\eta$ the equation of Problem 1 gives

$$G(t+\eta,t)=I+\eta J(t)+o(\eta).$$

In the determinant of this matrix, a product that contains an off-diagonal element contains at least two of them and is therefore of second order in $\eta$. The diagonal product supplies the first-order term:

$$\det G(t+\eta,t)=1+\eta\,\mathrm{tr}\,J(t)+o(\eta).$$

By Problem 2, $\det G(t+\eta,s)=\det G(t+\eta,t)\,\det G(t,s)$. I subtract $\det G(t,s)$, divide by $\eta$ and let $\eta\to0$:

$$\frac{\partial}{\partial t}\det G(t,s)=\mathrm{tr}\,J(t)\,\det G(t,s).$$

With $\det G(s,s)=1$ this integrates to

$$\det G(t,s)=\exp\int_s^t\mathrm{tr}\,J(\tau)\,d\tau .$$

The determinant is positive, so $G$ is invertible.

## Problem 4: from disturbances to parameters

The parameter $k$ acts throughout the run. How do I obtain $dc(t)/dk$ from $G$?

**Solution.** I write $S(t)=dc(t)/dk$ and $g(t)=\partial f/\partial k$. Differentiating the rate equation with respect to $k$ gives

$$\dot S=J(t)S+g(t),\qquad S(0)=\frac{dc(0)}{dk}.$$

The term $g(s)\,ds$ is the disturbance of the coverages created directly by the parameter during $ds$. Carrying each contribution forward with $G(t,s)$ suggests the trial solution

$$S(t)=G(t,0)S(0)+\int_0^tG(t,s)\,g(s)\,ds .$$

I check it by differentiation. The moving upper limit contributes $G(t,t)g(t)=g(t)$. Differentiating $G$ contributes $J(t)$ times the whole of $S(t)$. The sum is the required right-hand side, and at $t=0$ the expression equals $S(0)$. Uniqueness settles the rest.

If the starting coverages do not depend on $k$, then $S(0)=0$ and

$$\frac{dc(t)}{dk}=\int_0^tG(t,s)\,\frac{\partial f}{\partial k}(s)\,ds .$$

The same $G$ serves every parameter. A new parameter changes $\partial f/\partial k$ and nothing else in the integral.

## Problem 5: a model of H₂ desorption from Si(100)

I let $x$ be the fraction of surface Si atoms present as SiH₂ and $y$ the fraction present as SiH. The model has two irreversible steps:

- 2 SiH₂ → 2 SiH + H₂, at the rate $k_2x^2$;
- a pair of SiH → a bare pair + H₂, at the rate $k_1y/2$.

Rates are counted per surface Si atom. All SiH is taken as paired, and there is no readsorption. The rate constants are $k_i=\nu_i\exp(-E_i/k_BT)$, and the ramp is linear in reciprocal temperature, $1/T=1/T_0-at$. Find $G$.

**Solution.** Counting sites gives

$$\dot x=-2k_2x^2,\qquad \dot y=2k_2x^2-k_1y,$$

$$J=\begin{pmatrix}-4k_2x&0\\4k_2x&-k_1\end{pmatrix}.$$

On this ramp each rate constant is an exponential function of time, $k_i(t)=k_i(0)e^{b_it}$ with $b_i=aE_i/k_B$. Its integral is

$$\Lambda_i(t)=\int_0^tk_i\,d\tau=\frac{k_i(t)-k_i(0)}{b_i}.$$

The reference solution follows as

$$x(t)=\frac{x_0}{1+2x_0\Lambda_2(t)},$$

$$y(t)=y_0e^{-\Lambda_1(t)}+\int_0^te^{-[\Lambda_1(t)-\Lambda_1(s)]}\,2k_2(s)x(s)^2\,ds .$$

I solve for $G$ element by element. The equation for $G_{12}$ is homogeneous and starts from zero, so $G_{12}=0$: SiH does not feed back on SiH₂. The diagonal elements are

$$G_{11}(t,s)=\left(\frac{x(t)}{x(s)}\right)^2,\qquad G_{22}(t,s)=e^{-[\Lambda_1(t)-\Lambda_1(s)]}.$$

The remaining element obeys $\dot G_{21}=4k_2xG_{11}-k_1G_{21}$ and starts from zero. Therefore

$$G_{21}(t,s)=\frac{1}{x(s)^2}\int_s^tG_{22}(t,u)\,4k_2(u)x(u)^3\,du .$$

For the determinant I use $4k_2x=-2\dot x/x$. The integral of $\mathrm{tr}\,J=-4k_2x-k_1$ is then $2\ln[x(t)/x(s)]-[\Lambda_1(t)-\Lambda_1(s)]$. Its exponential is $G_{11}G_{22}$, as Problem 3 demands.

## Problem 6: the propagator in numbers

The run starts at $T_0=$ 500 K with $x_0=$ 0.4 and $y_0=$ 0.6. The ramp constant is $a=$ 4 × 10⁻⁶ K⁻¹ s⁻¹. I assume the model parameters $E_1=$ 2.5 eV, $\nu_1=$ 10¹⁵ s⁻¹, $E_2=$ 1.9 eV and $\nu_2=$ 10¹⁴ s⁻¹. Evaluate $G$ up to 780 K, with an intermediate stop at 660 K.

**Solution.** The final temperature is reached at $t=$ 179 s and the stop at $u=$ 121 s. Since $dT/dt=aT^2$, the heating rate rises from 1.00 to 2.43 K/s. The coverages at the end are $x(t)=$ 8.32 × 10⁻⁴ and $y(t)=$ 0.546.

| element | $G(u,0)$ | $G(t,u)$ | $G(t,0)$ |
|---|---|---|---|
| 11 | 0.0688 | 6.28 × 10⁻⁵ | 4.32 × 10⁻⁶ |
| 21 | 0.931 | 0.547 | 0.546 |
| 22 | 0.999 | 0.546 | 0.546 |

The lower left element shows the composition rule at work:

$$G_{21}(t,0)=G_{21}(t,u)G_{11}(u,0)+G_{22}(t,u)G_{21}(u,0).$$

The first product is 0.0376, for a disturbance that is still SiH₂ at the stop. The second is 0.508, for a disturbance that has become SiH by then. They add up to the tabulated 0.546.

The elements $G_{21}(t,0)$ and $G_{22}(t,0)$ agree to within 1 percent. In this model, a small extra coverage of SiH₂ at the start therefore changes the final SiH coverage by the same amount, to within 1 percent, as an equal extra coverage of SiH does.

The determinant is $\det G(t,0)=$ 2.36 × 10⁻⁶. A small area in the plane of starting coverages shrinks by this factor.

## Problem 7: sensitivity to the two prefactors

How do the final coverages respond to $\ln\nu_1$ and $\ln\nu_2$, with the starting coverages and energies held fixed?

**Solution.** Each rate constant is proportional to its prefactor, so

$$\frac{\partial f}{\partial\ln\nu_2}=2k_2x^2\begin{pmatrix}-1\\1\end{pmatrix},\qquad \frac{\partial f}{\partial\ln\nu_1}=\begin{pmatrix}0\\-k_1y\end{pmatrix}.$$

For $x$ the factor $x(s)^2$ cancels in the Green's-function integral:

$$\frac{dx(t)}{d\ln\nu_2}=-\int_0^t\frac{x(t)^2}{x(s)^2}\,2k_2(s)x(s)^2\,ds=-2x(t)^2\Lambda_2(t).$$

Differentiating the solution for $x(t)$ directly gives the same expression. Because $G_{12}=0$, $x$ does not respond to $\nu_1$.

For $y$ and $\nu_2$ there are two contributions. The direct one is the SiH produced, carried by $G_{22}$. The indirect one is the SiH₂ removed, carried by $G_{21}$. I insert $G_{21}$ into the indirect one and exchange the order of integration:

$$-\int_0^tG_{21}(t,s)\,2k_2x^2\,ds=-\int_0^tG_{22}(t,u)\,8k_2(u)x(u)^3\Lambda_2(u)\,du .$$

Adding the direct contribution gives

$$\frac{dy(t)}{d\ln\nu_2}=\int_0^tG_{22}(t,s)\,2k_2x^2\,[1-4x(s)\Lambda_2(s)]\,ds .$$

For $\nu_1$ a single term remains:

$$\frac{dy(t)}{d\ln\nu_1}=-\int_0^tG_{22}(t,s)\,k_1(s)y(s)\,ds .$$

At 780 K the values are:

| response | to $\ln\nu_1$ | to $\ln\nu_2$ |
|---|---|---|
| $x(t)$ | 0 | −8.30 × 10⁻⁴ |
| $y(t)$ | −0.330 | −2.24 × 10⁻⁴ |

The response of $y$ to $\ln\nu_2$ is less than a hundredth of its response to $\ln\nu_1$ in magnitude. With these parameters, the SiH coverage at the final temperature therefore says much more about $\nu_1$ than about $\nu_2$.

## Problem 8: activation energy and desorption signal

Use the same $G$ to find how $y(t)$ responds to $E_1$. Which change of $\nu_1$ compensates a small change of $E_1$? What happens to the H₂ signal when $\nu_1$ alone is raised slightly?

**Solution.** From the Arrhenius law, $\partial k_1/\partial E_1=-k_1/k_BT$. The disturbance is that of $\ln\nu_1$ multiplied by $-1/k_BT(s)$, and this factor stays inside the integral:

$$\frac{dy(t)}{dE_1}=\int_0^tG_{22}(t,s)\,\frac{k_1(s)y(s)}{k_BT(s)}\,ds .$$

Its value is 5.04 eV⁻¹. The sign is positive because a higher barrier leaves more SiH on the surface.

I define a temperature $T_*$ by the ratio of the two responses:

$$\frac{1}{k_BT_*}=-\frac{dy/dE_1}{dy/d\ln\nu_1}.$$

This is a mean of $1/k_BT(s)$ with the positive weight $G_{22}(t,s)k_1(s)y(s)$, so $T_*$ lies between the starting and final temperatures. Here $T_*=$ 760 K. To first order $y(t)$ stays fixed when

$$\delta\ln\nu_1=\frac{\delta E_1}{k_BT_*}.$$

I test this with $\delta E_1=$ 0.01 eV, which calls for $\delta\ln\nu_1=$ 0.153. I insert the changed parameters into the full solution for $y(t)$:

| parameters | $y(t)$ |
|---|---|
| reference | 0.54599 |
| $E_1$ raised | 0.59478 |
| $E_1$ and $\nu_1$ raised | 0.54599 |

The compensated coverage agrees with the reference to within one part in a thousand. One reading of $y$ at this temperature thus constrains, to first order, a combination of $E_1$ and $\ln\nu_1$ and leaves the compensating direction free.

The H₂ signal per surface Si atom is $r=k_2x^2+k_1y/2$. Since $\nu_1$ enters both through $k_1$ and through the trajectory $y$,

$$\frac{dr(t)}{d\ln\nu_1}=\frac{k_1(t)}{2}\left[y(t)+\frac{dy(t)}{d\ln\nu_1}\right].$$

The first term is the faster desorption of the SiH present now. The second is the SiH already lost earlier in the ramp. Their sum is 0.00759 s⁻¹. It is positive, so at 780 K a slightly larger $\nu_1$ raises the signal of the model while lowering its SiH coverage.